# Temperature rise of a wafer region that absorbs more lamp light: a numerical check

```python
# RESULT UNDER TEST: a wafer region in radiative balance at T, whose absorbed
# lamp power rises by a fraction f at fixed emissivity, settles at
#     T_new = T * (1 + f)**(1/4),   about 31 K hotter for T = 1300 K, f = 0.1.
# Symbols: eps = emissivity of each face, sigma = Stefan-Boltzmann constant,
# P = absorbed lamp power per wafer area, C = heat capacity per wafer area,
# L = lateral healing length, g = returned irradiation / (sigma T^4).
# The Planck integral is done in atomic units; process quantities are in SI.
# Material and chamber parameters are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import k1

# ---------- inputs ----------
T = 1300.0
f = 0.10
eps = 0.7
thickness = 0.35e-3       # m
conductivity = 60.0       # W/(m K), SiC near 1300 K, rough
density = 3200.0          # kg/m^3
specific_heat = 1200.0    # J/(kg K), near 1300 K, rough
T_lamp = 3000.0           # K, black-body model of the lamp spectrum
E_cut = 1.0               # eV, coating changes absorption above this energy
T_wall = 300.0            # K
wall_reflectance = 0.5
gas_conductivity = 0.06   # W/(m K), hot nitrogen, rough
gas_gap = 10e-3           # m, on each side
E_act = 3.0               # eV, round activation energy

# ---------- black-body exitance from the Planck spectrum ----------
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
c_au = 1.0 / sc.fine_structure
flux_unit = hartree / (bohr**2 * time_au)
k_eV = sc.k / sc.e
angular_factor = quad(lambda a: 0.5 * np.cos(a) * np.sin(a), 0, np.pi / 2)[0]


def planck_exitance(temp, e_low=0.0):
    """Exitance in W/m^2 carried by photons above e_low (eV), by quadrature."""
    theta = sc.k * temp / hartree
    x_low = e_low / (k_eV * temp)
    integral = quad(lambda x: x**3 / np.expm1(x), x_low, 60.0,
                    epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    energy_density = theta**4 * integral / (np.pi**2 * c_au**3)
    return angular_factor * c_au * energy_density * flux_unit


def fraction_above(temp, e_low):
    return planck_exitance(temp, e_low) / planck_exitance(temp)


theta = sc.k * T / hartree
M_formula = np.pi**2 * theta**4 / (60 * c_au**2) * flux_unit
assert abs(planck_exitance(T) / M_formula - 1) < 1e-8
assert abs(M_formula / (sc.sigma * T**4) - 1) < 1e-7
sigma = sc.sigma

# ---------- the fourth-root law against a root of the spectral balance ----------
P = 2 * eps * planck_exitance(T)
T_new = T * (1 + f)**0.25
rise = T_new - T
T_root = brentq(lambda y: 2 * eps * planck_exitance(y) - (1 + f) * P,
                1000, 1700, xtol=1e-9)
assert abs(T_root - T_new) < 1e-5
assert 31.0 < rise < 31.5


def remainder(frac):
    root = brentq(lambda y: planck_exitance(y) / planck_exitance(T) - 1 - frac,
                  1200, 1500, xtol=1e-10)
    return root - T - T * (frac / 4 - 3 * frac**2 / 32)


# The first omitted term is cubic; the next one shifts the ratio by about 4 %.
assert abs(remainder(0.1) / remainder(0.05) - 8) < 0.5
rise_first = T * f / 4
rise_second = T * (f / 4 - 3 * f**2 / 32)

# ---------- settling in time ----------
C = density * specific_heat * thickness
tau = C / (8 * eps * sigma * T_new**3)


def evolve(start, times):
    sol = solve_ivp(lambda t, y: ((1 + f) * P - 2 * eps * sigma * y**4) / C,
                    (0, times[-1]), [start], t_eval=times, method="DOP853",
                    rtol=1e-11, atol=1e-10)
    return sol.y[0]


def settling_time(portion):
    primitive = lambda u: 0.5 * (np.arctanh(u) + np.arctan(u))
    u_end = (T + portion * rise) / T_new
    return C / (2 * eps * sigma * T_new**3) * (primitive(u_end) - primitive(T / T_new))


t90, t99 = settling_time(0.90), settling_time(0.99)
for portion, t_end in ((0.90, t90), (0.99, t99)):
    assert abs((evolve(T, [t_end])[0] - T) / rise - portion) < 1e-6
late = T_new - evolve(T, [5 * tau, 6 * tau])
assert abs(late[1] / late[0] * np.e - 1) < 2e-3
assert abs(evolve(T + 200, [25 * tau])[0] - T_new) < 1e-4   # from above too
rise_1s = evolve(T, [1.0])[0] - T

# ---------- coatings and Kirchhoff's law ----------
def fraction_series(temp, e_low):
    x = e_low / (k_eV * temp)
    n = np.arange(1, 60)
    return 15 / np.pi**4 * np.sum(np.exp(-n * x)
                                  * (x**3 / n + 3 * x**2 / n**2 + 6 * x / n**3 + 6 / n**4))


F_lamp = fraction_above(T_lamp, E_cut)
F_wafer = fraction_above(T, E_cut)
assert abs(F_lamp - fraction_series(T_lamp, E_cut)) < 1e-8
assert abs(F_wafer - fraction_series(T, E_cut)) < 1e-8
delta = f * eps / F_lamp      # extra absorptance above E_cut on the lit face
assert eps + delta < 1
T_coated = brentq(lambda y: 2 * eps * planck_exitance(y)
                  + delta * planck_exitance(y, E_cut) - (1 + f) * P, 1200, 1500)
emissivity_gain = delta * fraction_above(T_coated, E_cut) / (2 * eps)
assert abs((T_coated - T_new) / (-T_new * emissivity_gain / 4) - 1) < 0.03
T_grey = brentq(lambda y: (eps * (1 + f) + eps) * planck_exitance(y)
                - (1 + f) * P, 1200, 1500)
rise_grey = T * (((1 + f) / (1 + f / 2))**0.25 - 1)
assert abs(T_grey - T - rise_grey) < 1e-5

# ---------- lateral conduction: altered disc in an unaltered wide wafer ----------
slope = 8 * eps * sigma * T**3
L = np.sqrt(conductivity * thickness / slope)


def disc_centre_rise(radius, frac):
    """Nonlinear finite-volume solution; central temperature rise in K."""
    dr = 0.025e-3
    n_inside = int(round(radius / dr))
    n = n_inside + int(12 * L / dr)
    face = dr * np.arange(n + 1)
    area = 0.5 * (face[1:]**2 - face[:-1]**2)
    link = conductivity * thickness * face[1:-1] / dr
    source = np.full(n, 2 * eps * sigma * T**4)
    source[:n_inside] *= 1 + frac
    temp = np.full(n, T)
    for _ in range(30):
        flow = link * np.diff(temp)
        residual = area * (source - 2 * eps * sigma * temp**4)
        residual[:-1] += flow
        residual[1:] -= flow
        band = np.zeros((3, n))
        band[0, 1:] = link
        band[2, :-1] = link
        band[1] = -area * 8 * eps * sigma * temp**3
        band[1, :-1] -= link
        band[1, 1:] -= link
        step = solve_banded((1, 1), band, -residual)
        temp += step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("disc solution did not converge")
    return temp[0] - T


radii = (2e-3, 10e-3, 30e-3)
disc_rises = []
for radius in radii:
    z = radius / L
    small = 1e-3
    linear_rise = small * T / 4 * (1 - z * k1(z))
    # Tolerance covers the grid and the remaining nonlinearity at f = 0.001.
    assert abs(disc_centre_rise(radius, small) / linear_rise - 1) < 3e-3
    disc_rises.append(disc_centre_rise(radius, f))
assert disc_rises[0] < 0.3 * rise and disc_rises[-1] > 0.97 * rise

# ---------- radiation returned by the surroundings ----------
def returned(exitance):
    """Irradiation from a cold reflecting wall, summed bounce by bounce."""
    total, beam = 0.0, eps * exitance
    for _ in range(200):
        beam *= wall_reflectance
        total += beam
        beam *= 1 - eps
    return total


M = sigma * T**4
g = wall_reflectance * eps / (1 - wall_reflectance * (1 - eps))
assert abs(returned(M) / M - g) < 1e-12
P_mirror = 2 * eps * (M - returned(M))
T_small_region = brentq(lambda y: 2 * eps * (sigma * y**4 - returned(M))
                        - (1 + f) * P_mirror, 1200, 1500)
T_whole_wafer = brentq(lambda y: 2 * eps * (sigma * y**4 - returned(sigma * y**4))
                       - (1 + f) * P_mirror, 1200, 1500)
assert abs(T_small_region - T * (1 + f * (1 - g))**0.25) < 1e-6
assert abs(T_whole_wafer - T_new) < 1e-6
P_wall = 2 * eps * (planck_exitance(T) - planck_exitance(T_wall))
T_warm_wall = brentq(lambda y: 2 * eps * (planck_exitance(y) - planck_exitance(T_wall))
                     - (1 + f) * P_wall, 1200, 1500)
assert abs(T_warm_wall - T * (1 + f * (1 - (T_wall / T)**4))**0.25) < 1e-5

# ---------- nitrogen conduction and drop through the wafer ----------
h_gas = 2 * gas_conductivity / gas_gap
gas_loss = h_gas * (T - T_wall)
T_gas = brentq(lambda y: 2 * eps * sigma * y**4 + h_gas * (y - T_wall)
               - (1 + f) * (P + gas_loss), 1200, 1500)
gas_shift_linear = f * (P + gas_loss) / (slope + h_gas) - rise_first
# The linear estimate omits curvature, worth several percent here.
assert abs((T_gas - T_new) / gas_shift_linear - 1) < 0.15
T_back = brentq(lambda y: conductivity * (T - y) / thickness - eps * sigma * y**4,
                T - 50, T)
drop = T - T_back
assert abs(drop / (eps * M * thickness / conductivity) - 1) < 0.01

# ---------- effect on an activated process ----------
rate_ratio = np.exp(-E_act / (k_eV * T_new)) / np.exp(-E_act / (k_eV * T))
assert abs(np.log(rate_ratio) - E_act * rise / (k_eV * T * T_new)) < 1e-10

# ---------- printed numbers ----------
print(f"starting temperature: {T:.0f} K")
print(f"extra absorbed lamp power: {100*f:.0f} %")
print(f"thermal energy kT at start: {k_eV*T:.4f} eV")
print(f"emissivity of each face: {eps:.2f}")
print(f"black exitance at start: {M/1e4:.2f} W/cm2")
print(f"absorbed lamp power before: {P/1e4:.2f} W/cm2")
print(f"absorbed lamp power after: {(1+f)*P/1e4:.2f} W/cm2")
print(f"fourth root of power ratio: {(1+f)**0.25:.6f}")
print(f"new steady temperature: {T_new:.2f} K = {T_new-sc.zero_Celsius:.2f} C")
print(f"temperature rise, fourth-root law: {rise:.2f} K")
print(f"temperature rise, root of Planck balance: {T_root-T:.2f} K")
print(f"rise, first order in f: {rise_first:.2f} K")
print(f"rise, second order in f: {rise_second:.2f} K")
print(f"wafer thickness: {thickness*1e3:.2f} mm")
print(f"density: {density:.0f} kg/m3")
print(f"specific heat: {specific_heat:.0f} J/(kg K)")
print(f"thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"heat capacity per area: {C/1e4:.4f} J/(cm2 K)")
print(f"late time constant: {tau:.2f} s")
print(f"time to 90 % of rise: {t90:.2f} s")
print(f"time to 99 % of rise: {t99:.2f} s")
print(f"rise after 1 s: {rise_1s:.2f} K")
print(f"activation energy: {E_act:.1f} eV")
print(f"process rate ratio, new/old: {rate_ratio:.3f}")
print(f"lamp model temperature: {T_lamp:.0f} K")
print(f"coating threshold: {E_cut:.1f} eV")
print(f"lamp power above threshold: {100*F_lamp:.2f} %")
print(f"wafer emission above threshold at start: {100*F_wafer:.2f} %")
print(f"added absorptance above threshold: {delta:.4f}")
print(f"total emissivity gain of coated region: {100*emissivity_gain:.3f} %")
print(f"rise with selective coating: {T_coated-T:.2f} K")
print(f"rise with grey change on lit face: {T_grey-T:.2f} K")
print(f"radiative loss slope at start: {slope/1e4:.5f} W/(cm2 K)")
print(f"lateral healing length: {L*1e3:.2f} mm")
for radius, value in zip(radii, disc_rises):
    print(f"central rise, disc radius {radius*1e3:.0f} mm: {value:.2f} K")
print(f"wall temperature: {T_wall:.0f} K")
print(f"rise with black walls at that temperature: {T_warm_wall-T:.2f} K")
print(f"wall reflectance in mirror case: {wall_reflectance:.2f}")
print(f"returned fraction g: {g:.4f}")
print(f"rise, small region with reflecting walls: {T_small_region-T:.2f} K")
print(f"rise, whole wafer with reflecting walls: {T_whole_wafer-T:.2f} K")
print(f"nitrogen conductivity: {gas_conductivity:.2f} W/(m K)")
print(f"nitrogen gap on each side: {gas_gap*1e3:.0f} mm")
print(f"nitrogen conduction loss at start: {gas_loss/1e4:.2f} W/cm2")
print(f"rise with nitrogen conduction: {T_gas-T:.2f} K")
print(f"temperature drop through wafer: {drop:.2f} K")
print("checks complete")
```

Running it gives:

```
starting temperature: 1300 K
extra absorbed lamp power: 10 %
thermal energy kT at start: 0.1120 eV
emissivity of each face: 0.70
black exitance at start: 16.20 W/cm2
absorbed lamp power before: 22.67 W/cm2
absorbed lamp power after: 24.94 W/cm2
fourth root of power ratio: 1.024114
new steady temperature: 1331.35 K = 1058.20 C
temperature rise, fourth-root law: 31.35 K
temperature rise, root of Planck balance: 31.35 K
rise, first order in f: 32.50 K
rise, second order in f: 31.28 K
wafer thickness: 0.35 mm
density: 3200 kg/m3
specific heat: 1200 J/(kg K)
thermal conductivity: 60 W/(m K)
heat capacity per area: 0.1344 J/(cm2 K)
late time constant: 1.79 s
time to 90 % of rise: 4.19 s
time to 99 % of rise: 8.32 s
rise after 1 s: 13.13 K
activation energy: 3.0 eV
process rate ratio, new/old: 1.879
lamp model temperature: 3000 K
coating threshold: 1.0 eV
lamp power above threshold: 42.76 %
wafer emission above threshold at start: 2.07 %
added absorptance above threshold: 0.1637
total emissivity gain of coated region: 0.279 %
rise with selective coating: 30.42 K
rise with grey change on lit face: 15.21 K
radiative loss slope at start: 0.06976 W/(cm2 K)
lateral healing length: 5.49 mm
central rise, disc radius 2 mm: 3.59 K
central rise, disc radius 10 mm: 21.71 K
central rise, disc radius 30 mm: 31.00 K
wall temperature: 300 K
rise with black walls at that temperature: 31.26 K
wall reflectance in mirror case: 0.50
returned fraction g: 0.4118
rise, small region with reflecting walls: 18.71 K
rise, whole wafer with reflecting walls: 31.35 K
nitrogen conductivity: 0.06 W/(m K)
nitrogen gap on each side: 10 mm
nitrogen conduction loss at start: 1.20 W/cm2
rise with nitrogen conduction: 32.43 K
temperature drop through wafer: 0.66 K
checks complete
```
